# Why attractive and repulsive screened impurities scatter electrons differently

**Q:** In my mobility estimates, ionized donors and acceptors get the same scattering cross-section. The potential changes sign, the amplitude changes sign, and the cross-section is its square. What could be wrong with that?

**A:** The middle step. The amplitude is proportional to the potential only if the electron wave inside the potential is taken as undisturbed. Let us fix the model first. An electron of isotropic mass $m$ scatters elastically from

$$V(r)=s\,\frac{C}{r}e^{-r/\lambda},\qquad C=\frac{e^2}{4\pi\varepsilon_0\varepsilon_r},$$

with $s=+1$ for an acceptor (repulsion) and $s=-1$ for a donor (attraction). Both signs have the same screening length $\lambda$. Define $a=\hbar^2/(mC)$, $g=\lambda/a$ and $p=k\lambda$, and measure lengths, including the amplitude $f$, in units of $\lambda$. With $x=r/\lambda$, the Schrödinger equation is $(\nabla^2+p^2)\psi=W\psi$, where $W=2sg\,e^{-x}/x$. Its outgoing solution obeys

$$\psi(\mathbf x)=e^{i\mathbf p\cdot\mathbf x}-\int\frac{e^{ip|\mathbf x-\mathbf y|}}{4\pi|\mathbf x-\mathbf y|}W(y)\psi(\mathbf y)\,d^3y .$$

At large distance this gives $f=-\frac1{4\pi}\int e^{-i\mathbf p'\cdot\mathbf y}W\psi\,d^3y$. The first Born approximation puts the plane wave in place of $\psi$. With $Q=|\mathbf p'-\mathbf p|=2p\sin(\theta/2)$,

$$f_1=-\frac{2sg}{Q}\int_0^\infty e^{-x}\sin(Qx)\,dx=-\frac{2sg}{1+Q^2}.$$

Your argument holds for $|f_1|^2$. It also holds for the transport cross-section, which weights each deflection by its loss of forward momentum. With $w=1-\cos\theta$, $Q^2=2p^2w$ and $y=1+2p^2w$,

$$\sigma_{\rm tr}^{B}=8\pi\lambda^2g^2\int_0^2\frac{w\,dw}{(1+2p^2w)^2}
=\frac{2\pi\lambda^2g^2}{p^4}\int_1^{1+4p^2}\frac{y-1}{y^2}dy .$$

The last integral is $\ln(1+4p^2)-4p^2/(1+4p^2)$. The sign $s$ has gone.

**Q:** Then the next order is just a small correction to both. Why should it distinguish them?

**A:** Because it contains the potential twice, so it does not change sign, while $f_1$ does. Their interference therefore does. Insert the first correction to $\psi$ into $f$. The Fourier transform of $W$ is $8\pi sg/(1+q^2)$, and that of the outgoing wave $e^{ipr}/(4\pi r)$ is $1/(\kappa^2-p^2-i0)$. Hence

$$f_2=\frac{2g^2}{\pi^2}\int\frac{d^3\kappa}{[1+(\boldsymbol\kappa-\mathbf p')^2][1+(\boldsymbol\kappa-\mathbf p)^2](\kappa^2-p^2-i0)} .$$

The prefactor is $(8\pi g)^2/[4\pi(2\pi)^3]$. Combine the first two brackets by $1/(AB)=\int_0^1d\alpha\,[\alpha A+(1-\alpha)B]^{-2}$. Completing the square gives $[(\boldsymbol\kappa-\mathbf K)^2+M^2]^{-2}$, with

$$\mathbf K=\alpha\mathbf p'+(1-\alpha)\mathbf p,\quad K^2=p^2-\alpha(1-\alpha)Q^2,\quad M^2=1+\alpha(1-\alpha)Q^2 .$$

Differentiating the transform of $e^{-Mr}/(4\pi r)$ with respect to $M$ shows that $(q^2+M^2)^{-2}$ is the transform of $e^{-Mr}/(8\pi M)$. The $\kappa$ integral then becomes

$$\frac{\pi}{4M}\int d^3r\,\frac{e^{i\mathbf K\cdot\mathbf r}e^{-(M-ip)r}}{r}
=\frac{\pi^2}{M[K^2+(M-ip)^2]}=\frac{\pi^2}{M(1-2ipM)},$$

since $K^2+M^2=1+p^2$. Therefore

$$\operatorname{Re}f_2=2g^2\int_0^1\frac{d\alpha}{M(1+4p^2M^2)}>0 .$$

As $f_1$ is real, $|f|^2=f_1^2+2f_1\operatorname{Re}f_2+O(g^4)$. For attraction $f_1>0$ and the second term adds; for repulsion it subtracts. At this order attraction scatters more at every angle and every energy.

**Q:** Can that integral be done, so that I can see the size?

**A:** Yes. Set $\alpha=\frac12+\tau$ and $B^2=1+Q^2/4$, so that $M^2=B^2-Q^2\tau^2$. With $Q\tau=B\sin\phi$, $M=B\cos\phi$ and $d\tau/M=d\phi/Q$. With $t=\tan\phi$, the limits are $t=\pm Q/2$ and

$$\operatorname{Re}f_2=\frac{2g^2}{Q}\int_{-Q/2}^{Q/2}\frac{dt}{t^2+A^2}=\frac{4g^2}{QA}\arctan\frac{Q}{2A},\quad A^2=1+4p^2+p^2Q^2 .$$

Take $g=0.02$ and $p=1$. Integrating the interference term over angle predicts a transport difference, attractive minus repulsive, of 0.03210 of the Born value. A numerical solution of the radial equation gives 0.03209.

**Q:** You mention the radial equation. What does the difference look like in phase shifts?

**A:** For each angular momentum $l$,

$$u''=\left[\frac{l(l+1)}{x^2}+2sg\frac{e^{-x}}{x}-p^2\right]u,\qquad u\to\sin(px-l\pi/2+\delta_l),$$

and $f=p^{-1}\sum_l(2l+1)e^{i\delta_l}\sin\delta_l\,P_l(\cos\theta)$. If reversing the potential simply reversed every $\delta_l$, $f$ would become $-f^*$ and the cross-sections would agree. So the question is whether the phases are odd in the coupling.

Projecting $f$ on $P_l$ gives $e^{i\delta_l}\sin\delta_l=\frac p2\int_{-1}^1fP_l\,dc$, with $c=\cos\theta$. To second order the left side is $\delta_l+i\delta_l^2$, so its real part gives

$$\delta_l^{(1)}=\frac p2\int_{-1}^{1}f_1P_l\,dc,\qquad
\delta_l^{(2)}=\frac p2\int_{-1}^{1}\operatorname{Re}f_2\,P_l\,dc .$$

Both signs can be found. The functions $1/(1+Q^2)$, $1/M$ and $1/(1+4p^2M^2)$ are positive mixtures of decaying exponentials in $Q^2$ or $M^2$, for example $M^{-1}=\int_0^\infty e^{-tM^2}dt/\sqrt{\pi t}$. Products of such mixtures are mixtures again. Since $Q^2=2p^2(1-c)$, each exponential is a positive constant times $e^{\gamma c}$ with $\gamma>0$, apart from end points of no weight. Writing $P_l=(2^ll!)^{-1}d^l(c^2-1)^l/dc^l$ and integrating by parts $l$ times,

$$\int_{-1}^1e^{\gamma c}P_l\,dc=\frac{\gamma^l}{2^ll!}\int_{-1}^1e^{\gamma c}(1-c^2)^l\,dc>0 .$$

So $\delta_l^{(1)}$ has the sign of $-s$, while $\delta_l^{(2)}$ is positive for both impurities. It enlarges an attractive phase and reduces the size of a repulsive one. Physically, attraction draws the wave into the region where the potential is strong; repulsion pushes it out.

**Q:** So the rule is that donors scatter more than acceptors?

**A:** That order is guaranteed only while the second-order argument holds; at stronger coupling it may survive or reverse. At low energy we can see both the rule and its failure. As $p\to0$, $f\to-A_s$, where $A_s$ is the scattering length in units of $\lambda$. Then $Q=0$ and $M=1$, so

$$A_s=2sg-2g^2+O(g^3),\qquad
\frac{\sigma_{\rm att}}{\sigma_{\rm rep}}\simeq\left(\frac{1+g}{1-g}\right)^2\simeq1+4g\quad(g\ll1).$$

For larger $g$ this series is no guide. Outside the potential the zero-energy wave is $u\propto x-A_s$. When the attractive well is about to bind its first state, this outer line becomes flat and $A_s$ diverges. Numerically this occurs at $g=0.840$. Diagonalizing the radial Hamiltonian finds no bound $s$ state at $g=0.740$ and one at $g=0.990$.

Beyond the threshold $A_s$ returns from large positive values and crosses zero at $g=2.233$. There the attractive $s$ wave scatters very little at low energy, while the repulsive one still scatters. At the zero itself ($g=2.2329$) and $p=0.05$ the ratio of attractive to repulsive transport cross-section is $2.6\times10^{-4}$, so the order has reversed. The reversal is confined to low energy: by $p=1$ the ratio is back up to 3.3.

**Q:** But Rutherford's formula is the same for both signs, and it is not restricted to weak coupling. Doesn't that contradict you?

**A:** It is a special property of the unscreened $1/r$ potential, and the phases show why. Return to ordinary lengths, put $L=l+1$ and $\eta=1/(ka)$, and define $H_l=-d^2/dr^2+l(l+1)/r^2+2s/(ar)$ and $w=L/r+s/(aL)$. Direct multiplication gives

$$\left(\frac d{dr}+w\right)\left(-\frac d{dr}+w\right)=H_l+\frac1{a^2L^2},\quad
\left(-\frac d{dr}+w\right)\left(\frac d{dr}+w\right)=H_{l+1}+\frac1{a^2L^2}.$$

Thus $-d/dr+w$ turns a solution for $l$ into one for $l+1$ at the same energy. It also keeps it regular: acting on $r^{l+1}$, the two terms in $r^l$ cancel. Far away $u_l\propto e^{-i\chi}-(-1)^lS_le^{i\chi}$, with $S_l=e^{2i\delta_l}$ and $\chi=kr-s\eta\ln(2kr)$. The operator multiplies $e^{-i\chi}$ by $s/(aL)+ik$ and $e^{i\chi}$ by $s/(aL)-ik$. Comparing with the form for $l+1$,

$$\frac{S_{l+1}}{S_l}=\frac{ik-s/(aL)}{ik+s/(aL)}=\frac{L+is\eta}{L-is\eta},\qquad
\delta_{l+1}-\delta_l=s\arctan\frac{\eta}{l+1}.$$

Reversing $s$ therefore complex-conjugates every $S_l$, apart from one common phase factor. Away from the forward direction $f=(2ik)^{-1}\sum(2l+1)S_lP_l$, so $|f|$ is unchanged.

Screening spoils this symmetry, but gradually. At fixed nonzero angle and $p\gg1$, $A\simeq pQ$, so

$$\frac{\operatorname{Re}f_2}{|f_1|}\simeq\frac{2g^2/(p^2Q^2)}{2g/Q^2}=\frac g{p^2}=\frac1{k^2a\lambda}.$$

This vanishes as $\lambda\to\infty$. Near the ion $e^{-r/\lambda}/r\simeq1/r-1/\lambda$: a Coulomb potential plus the constant $-sC/\lambda$. The local kinetic energy is shifted by $+sC/\lambda$. Compared with a pure Coulomb field, an electron near a donor is slower and one near an acceptor is faster. When the energy exceeds $C/\lambda$, the lowest partial waves of the first are therefore deflected more and those of the second less; in more distant passes screening weakens both deflections. At $ka=1$ and $\lambda/a=4$, $|\delta_0-\delta_1|$ is $50.0^\circ$ for attraction and $37.6^\circ$ for repulsion, against the Coulomb $45.0^\circ$, but $|\delta_2-\delta_3|$ is already $15.6^\circ$ and $11.7^\circ$, against $18.4^\circ$. For transport at $ka=1$, the attractive-to-repulsive ratio is 1.64 at $\lambda/a=4$ and 1.18 at $\lambda/a=16$.

**Q:** Does any of this matter in a semiconductor I might measure?

**A:** Take compensated n-type GaAs at 77 K, where donors and acceptors scatter the same electrons. Rough typical parameters are $m=0.067m_0$ and $\varepsilon_r=12.9$. Let the electron density be $n=5\times10^{15}$ cm⁻³, with $7.5\times10^{15}$ cm⁻³ ionized donors and $2.5\times10^{15}$ cm⁻³ ionized acceptors. The charges balance.

For weak potentials and Maxwell statistics, an electrostatic potential $\varphi$ changes the electron density by $ne\varphi/(k_BT)$. Poisson's equation then gives $\nabla^2\varphi=\varphi/\lambda^2$ away from the ion, with

$$\lambda=\sqrt{\frac{\varepsilon_0\varepsilon_rk_BT}{e^2n}}=30.8\ {\rm nm},\qquad
a=10.2\ {\rm nm},\qquad g=\frac{30.76}{10.19}=3.02 .$$

At 20 meV, $k=0.1875$ nm⁻¹ and $p=0.1875\times30.76=5.77$. The phases, in degrees, are:

| $l$ | attractive | repulsive | Born size |
|---|---:|---:|---:|
| 0 | 75.5 | −67.0 | 73.4 |
| 1 | 46.7 | −42.1 | 44.6 |
| 2 | 32.5 | −29.8 | 31.1 |

**Q:** How do those become a cross-section?

**A:** Insert the partial-wave sum into $2\pi\int(1-c)|f|^2dc$. The integral of $P_l^2$ is $2/(2l+1)$, and that of $cP_lP_{l+1}$ is $2(l+1)/[(2l+1)(2l+3)]$. In ordinary units,

$$\sigma_{\rm tr}=\frac{4\pi}{k^2}\left[\sum_l(2l+1)\sin^2\delta_l-2\sum_l(l+1)\sin\delta_l\sin\delta_{l+1}\cos(\delta_l-\delta_{l+1})\right].$$

The first sum equals $\sum(l+1)(\sin^2\delta_l+\sin^2\delta_{l+1})$, so the bracket collapses to

$$\sigma_{\rm tr}=\frac{4\pi}{k^2}\sum_{l=0}^\infty(l+1)\sin^2(\delta_l-\delta_{l+1}).$$

With one more digit kept in the phases, the first term contains $\sin^2(28.80^\circ)=0.232$ for attraction and $\sin^2(24.94^\circ)=0.178$ for repulsion. The full sums, in nm², are:

| Energy (meV) | attractive | repulsive | Born |
|---|---:|---:|---:|
| 0.5 | 29,800 | 8,400 | 54,500 |
| 5 | 1,912 | 1,019 | 2,007 |
| 20 | 193 | 151 | 191 |
| 40 | 56.9 | 49.6 | 56.2 |

The ratio falls from 3.5 at 0.5 meV to 1.15 at 40 meV. Below this range it is not monotonic (1.3 at 0.14 meV). Here $g=3.02$ lies just below $g=3.22$, where the attractive well binds a second $s$ state, and the attractive scattering length is $A_s\approx-10$. At 20 meV Born nearly matches the attractive result, but this does not validate it for both signs. The mean of the two signs is 172 nm², below Born's 191 nm², so corrections even in the sign matter too.

**Q:** And the mobility?

**A:** Each collision rate is density times speed times $\sigma_{\rm tr}$, so $1/\tau=v(N_D\sigma_{\rm att}+N_A\sigma_{\rm rep})$. In a weak field $F$ the distribution changes by $eF\tau v_x\,\partial f_0/\partial E$. Average $v_x$ with the density of states $\propto\sqrt E$, use $v_x^2\to2E/(3m)$, and integrate the normalization by parts. With $x$ now denoting $E/(k_BT)$,

$$\mu=\frac em\,\frac{\int_0^\infty\tau x^{3/2}e^{-x}dx}{\int_0^\infty x^{3/2}e^{-x}dx}.$$

The mixture gives an impurity-limited mobility of about 37,700 cm²/Vs (3.77 m²/Vs). If all $10^{16}$ cm⁻³ ions were attractive, it would be 35,600 cm²/Vs; if all were repulsive, 46,200 cm²/Vs. These two comparisons hold $n$, $\lambda$ and the total ion density fixed, and do not describe neutral samples. Their ratio is 1.30. Born gives 35,900 cm²/Vs for either sign, 5% below the mixed result. All these are drift mobilities. A weak-field Hall measurement gives $(e/m)\langle\tau^2\rangle/\langle\tau\rangle$ with the same weight, which favours faster electrons: about 59,500 cm²/Vs for the mixture, with a repulsive-to-attractive ratio of only 1.14.

**Q:** How far should I trust the 30% in a real sample?

**A:** As an estimate for independent, linearly screened ions in bulk material, with collisions between electrons neglected. Several assumptions are strained:

- **Screening.** Fermi statistics raises the mixed mobility by 1% and gives a ratio of 1.29. Changing $\lambda$ to 0.80 or 1.25 times its value gives 1.37 or 1.24. Our $\lambda$ counts free electrons only. Partly filled donor levels also screen: with the neutral fraction estimated below, the Brooks–Herring screening density is $6.6\times10^{15}$ cm⁻³, $\lambda$ shrinks to 0.87 of its value, the mixed mobility becomes about 40,200 cm²/Vs and the ratio 1.34. Linear screening is doubtful within about 12 nm of an ion, where $|V|>k_BT$, although a uniform gas would have only 0.03 electron there.
- **Overlap.** The ion spacing is 46 nm against $\lambda=31$ nm, so neighbouring potentials are not well separated. The single-ion model does not size that error. Counting neutral donors too, $N_D^{1/3}a\approx0.22$, near the Mott value of about 0.26, so isolated donor levels are themselves a rough picture.
- **Neutral donors.** A Boltzmann estimate with the screened binding energy of 2.6 meV gives 0.26 neutral donor per ionized one. Treated as hydrogen-like atoms in first Born, they add about 8% to the scattering rate at $3k_BT$. This is only a rough size: first Born underestimates their scattering of slower electrons, and exchange and polarization are left out.
- **Electron-electron collisions.** They conserve total momentum but pass it from fast electrons to slow ones, which the ions scatter more strongly. If they were frequent enough to maintain a drifting Maxwell distribution, one would average $1/\tau$ instead of $\tau$, with the same weight. The mixed mobility would then fall to about 21,000 cm²/Vs and the ratio would rise to 1.67. If ions are the only other scatterers, intermediate collision rates give a mobility between these two limits.
- **Phonons.** Electrons above about 36 meV can emit optical phonons. Removing all their current lowers the mixed mobility by 17% and gives a ratio of 1.33. Other lattice scattering lowers the total mobility further and dilutes the contrast between ions.
- **Band shape.** Nonparabolicity changes the mass by about 2% at $3k_BT$.

A two-dimensional channel with remote donors needs a different potential and different partial waves, so the 30% should not be carried over to it. The remaining values are in the numerical output below.

**Q:** When may I keep using one cross-section for both signs?

**A:** It is safe when the first Born term dominates over the energies that carry the current. At low energy that requires $g\ll1$; for fast electrons, with $k\lambda\gg1$, it requires $1/(ka)\ll1$. Read "$\ll$" strictly: at $g=0.1$ and $p=0.05$ the ratio is still 1.49, and at $1/(ka)=0.1$ it is 1.10 for $k\lambda=3$ and 1.03 for $k\lambda=10$. The condition is sufficient, not necessary: as the Coulomb case shows, very weak screening can also bring the two cross-sections together when $1/(ka)$ is not small. In the GaAs example they still differ by a factor of 1.28 at 20 meV, so the two signs need separate phase shifts.

## Calculated quantities

```
Weak test: g=0.02, p=1.0 (dimensionless)
  att-rep / Born: exact 0.03209, formula 0.03210
First bound-state threshold g: 0.8399
Next attractive scattering-length zero g: 2.2329
  att/rep transport there at p=0.05: 2.627e-04
At ka=1: att/rep 1.638 for g=4; 1.183 for g=16
GaAs inputs: m/m0=0.067, eps_r=12.9, T=77 K
Densities n, ND+, NA-: 5.00e+15, 7.50e+15, 2.50e+15 cm^-3
kT=6.635 meV; a=10.189 nm; lambda=30.758 nm
g=3.0189; p at kT=3.3225
At 20 meV: k=0.1875 nm^-1; p=5.7684
Phases at 20 meV, degrees: l, attractive, repulsive, Born size
  0:    75.506   -67.033    73.444
  1:    46.703   -42.090    44.561
  2:    32.482   -29.768    31.125
  3:    23.800   -22.126    22.946
Transport cross-sections, nm^2: E/meV, att, rep, Born, att/rep
   0.5   29822.25    8404.04   54493.51    3.549
   2.0    7099.94    2734.94    8469.03    2.596
   5.0    1912.02    1019.03    2007.00    1.876
  10.0     628.51     416.70     631.73    1.508
  20.0     193.09     150.99     191.12    1.279
  40.0      56.85      49.55      56.17    1.147
Impurity-limited mobilities, cm^2/Vs, total ions fixed:
  attractive: 35638
  repulsive: 46171
  mixed: 37700
  first Born: 35852
Mobility repulsive/attractive: 1.2955
Born/mixed mobility: 0.9510
Fermi statistics: n/Nc=0.0884; lambda=31.234 nm
  mixed mobility=38078 cm^2/Vs; rep/att=1.2880
rep/att for 0.80 lambda: 1.3652; 1.25 lambda: 1.2391
Ion spacing N^(-1/3): 46.42 nm
Mean free path at 3kT: 543.4 nm
Radius |V|=kT: 11.55 nm; mean electrons inside: 0.0323
Nonparabolic mass change at 3kT, 2*alpha*E: 2.31 %
Screened donor binding: 2.607 meV
Neutral/ionized donor estimate: 0.262
Neutral/ion scattering rate at 3kT: 0.080
Optical phonon: 36 meV; occupation=0.00442
Current above phonon energy, mixed: 17.2 %
rep/att mobility with that current removed: 1.3304
```
